# Solution key: the high-barrier assumption in the jump rate

## Question

An interstitial nitrogen atom of mass $m$ = 14.007 amu sits in a body-centred cubic iron electrode of a magnetic memory stack. It is modelled as a classical particle on a line, in thermal equilibrium, in the rigid potential

$$V(x)=\frac{E}{2}\left[1-\cos\frac{2\pi x}{d}\right].$$

The barrier $E$ = 0.8 eV and the period $d$ = 0.14 nm are assumed parameters, independent of temperature. The jump rate $w$ is defined per direction: it is the number of rightward crossings of the right-hand barrier top per unit time, for an atom in the cell $-d/2<x<d/2$. Every crossing counts as a jump.

For $E\gg kT$ the rate is

$$w_0=\nu\,e^{-E/kT},\qquad \nu=\frac1d\sqrt{\frac{E}{2m}}.$$

(a) Show where the assumption $E\gg kT$ enters. (b) Derive the first correction when it is dropped. (c) Find what the correction does to the mass dependence and to an Arrhenius plot. (d) Evaluate it at 300 K, 600 K and 900 K.

## (a) Where the assumption enters (5 marks)

Write $g=E/kT$. In equilibrium the probability density of the atom at the barrier top is $e^{-g}/Z$, with

$$Z=\int_{-d/2}^{d/2}e^{-V(x)/kT}\,dx .$$

The Maxwell distribution gives the rightward velocity average

$$\int_0^\infty v\,\sqrt{\frac{m}{2\pi kT}}\;e^{-mv^2/2kT}\,dv=\sqrt{\frac{kT}{2\pi m}} .$$

The rate is the product of the two:

$$w=\sqrt{\frac{kT}{2\pi m}}\;\frac{e^{-g}}{Z}. \qquad (1)$$

Equation (1) holds for any $g>0$, because no step so far has used the height of the barrier. **[2 marks]**

The assumption enters in $Z$. For large $g$ the atom is concentrated near $x=0$, so $V=E\sin^2(\pi x/d)$ is replaced by its parabola $E\pi^2x^2/d^2$ and the limits are moved to infinity:

$$Z_0=\int_{-\infty}^{\infty}e^{-g\pi^2x^2/d^2}\,dx=\frac{d}{\sqrt{\pi g}} .$$

Putting $Z_0$ into (1) gives

$$w_0=\sqrt{\frac{kT}{2\pi m}}\;\frac{\sqrt{\pi g}}{d}\;e^{-g}=\frac1d\sqrt{\frac{E}{2m}}\;e^{-g},$$

which is the stated result. **[3 marks]**

## (b) The first correction (6 marks)

Substitute $\pi x/d=s/\sqrt g$. The exponent becomes

$$g\sin^2\frac{s}{\sqrt g}=s^2-\frac{s^4}{3g}+O(g^{-2}).$$

The cell contains one smooth quadratic minimum, so Laplace's method allows the expanded integrand to be integrated term by term over all $s$:

$$Z=\frac{d}{\pi\sqrt g}\int_{-\infty}^{\infty}e^{-s^2}\left[1+\frac{s^4}{3g}+O(g^{-2})\right]ds .$$

With $\int_{-\infty}^{\infty} s^4e^{-s^2}ds=\tfrac34\sqrt\pi$ this is

$$Z=Z_0\left[1+\frac{1}{4g}+O(g^{-2})\right].$$

**[4 marks]**

Since $w/w_0=Z_0/Z$,

$$\boxed{\,w=\nu\,e^{-E/kT}\left[1-\frac{kT}{4E}+O\!\left(\frac{kT}{E}\right)^{2}\right]\,} \qquad (2)$$

The sign follows from the quartic term of $V$, which is negative. It raises the Boltzmann factor away from the minimum, so $Z$ grows and the probability density at the barrier top falls. **[1 mark]**

*Check in closed form.* Because $\sin^2 y=\tfrac12(1-\cos2y)$, the integral is a modified Bessel function, $Z=d\,e^{-g/2}I_0(g/2)$, and

$$\frac{w}{w_0}=\frac{e^{g/2}}{\sqrt{\pi g}\;I_0(g/2)} . \qquad (3)$$

The large-argument series $I_0(z)=\dfrac{e^z}{\sqrt{2\pi z}}\left[1+\dfrac1{8z}+\dots\right]$ with $z=g/2$ reproduces (2). **[1 mark]**

## (c) Consequences (5 marks)

**Mass.** $Z$ does not contain $m$. By (1), $w\propto m^{-1/2}$ at fixed $V$ and $T$ for every $g$, so dropping the high-barrier assumption leaves the mass dependence unchanged. **[1 mark]**

**Slope.** With $\beta=1/kT$, the apparent activation energy is $Q=-\partial\ln w/\partial\beta$. From (1) and the closed form of $Z$,

$$Q=\frac{E}{2}+\frac{kT}{2}+\frac{E}{2}\,\frac{I_1(g/2)}{I_0(g/2)} . \qquad (4)$$

Both $Z$ and $\partial Z/\partial\beta$ have Laplace expansions, so the logarithm of (2) may be differentiated term by term:

$$Q=E-\frac{(kT)^2}{4E}+\dots \qquad (5)$$

**[2 marks]**

**Intercept.** The tangent to the Arrhenius plot at temperature $T$ has the prefactor $A=w\,e^{Q/kT}$. Equations (2) and (5) each contribute $-kT/4E$ to $\ln(A/\nu)$, hence

$$A=\nu\left[1-\frac{kT}{2E}+\dots\right]. \qquad (6)$$

The relative correction to the fitted prefactor is, to first order, twice the correction to the rate. **[2 marks]**

## (d) Size in the model (4 marks)

The attempt frequency is $\nu$ = 1.19 × 10¹³ s⁻¹. The lowering of the rate relative to $w_0$ is:

| $T$ (K) | $E/kT$ | first order, $kT/4E$ (%) | full lowering from (3) (%) |
|---|---|---|---|
| 300 | 30.9 | 0.808 | 0.832 |
| 600 | 15.5 | 1.62 | 1.72 |
| 900 | 10.3 | 2.42 | 2.70 |

In each row the first-order term supplies more than four fifths of the full lowering. **[2 marks]**

At 600 K the high-barrier formula gives $w_0$ = 2.261 × 10⁶ s⁻¹, and equation (1) gives $w$ = 2.222 × 10⁶ s⁻¹. **[1 mark]**

At the same temperature $Q$ lies below $E$ by 0.835 meV according to (5) and by 0.975 meV according to (4). The tangent prefactor lies below $\nu$ by 3.23 % according to (6) and by 3.56 % when (3) and (4) are used in full. **[1 mark]**

These values belong to the model with the assumed $E$ and $d$. For another barrier, the first-order correction to the rate follows from $kT/4E$ alone, since neither $d$ nor $m$ appears in it.